# Pair distribution of an ideal gas with fixed N: 1 − 1/N: a numerical check

```python
"""Result under test: N independent, uniformly placed atoms in a periodic cell have
    g(r) = (V/N^2) < sum over i != j of delta(r - r_ij) > = 1 - 1/N.
V: cell volume, L: cubic cell edge, rho = N/V: number density, r_ij: periodic
separation.  With correlations that die out within the cell the distant level is 1 - S0/N to leading
order, where S0 = rho kB T kappa_T and kappa_T is the isothermal compressibility.
Hard rods of length a on a ring are the solvable interacting case.
"""
from fractions import Fraction
from itertools import product
import numpy as np
from scipy.constants import k as k_B, h as planck, atomic_mass
from scipy.special import gammaln

rng = np.random.default_rng(20)

# ---------- exact enumeration: atoms on a ring of sites, double occupancy allowed
def enumerated_g(sites, n_atoms, group_a, group_b):
    counts = [0] * sites
    for x in product(range(sites), repeat=n_atoms):
        for i in group_a:
            for j in group_b:
                if i != j:
                    counts[(x[j] - x[i]) % sites] += 1
    norm = sites**n_atoms * len(group_a) * len(group_b)
    return [Fraction(sites * c, norm) for c in counts]

g_all = enumerated_g(5, 4, range(4), range(4))
g_like = enumerated_g(5, 4, (0, 1), (0, 1))
g_unlike = enumerated_g(5, 4, (0, 1), (2, 3))
assert all(g == 1 - Fraction(1, 4) for g in g_all)
assert all(g == 1 - Fraction(1, 2) for g in g_like)
assert all(g == 1 for g in g_unlike)
print("Ring, 5 sites, 4 atoms, g at each shift:", *g_all)
print("Same ring, 2 A + 2 B: g_AA =", g_like[1], " g_AB =", g_unlike[1])

# ---------- germanium example: random starting cell
N = 64
rho = 45.0                       # nm^-3, rough melt-like density
V = N / rho
L = V ** (1 / 3)
baseline = 1 - 1 / N
print(f"Ge cell: N = {N}, density = {rho:.1f} nm^-3")
print(f"Cell volume = {V:.4f} nm^3, edge L = {L:.4f} nm, L/2 = {L/2:.4f} nm")
for n in (64, 216, 512):
    print(f"Ideal-gas baseline for N = {n}: {1 - 1/n:.6f}")

snapshots, batch = 8000, 200
first, second = np.triu_indices(N, 1)
n_pairs = len(first)
edges = np.append(np.linspace(0, L / 2, 11), 0.7 * L)
shell_in, shell_out, core = 0.49, 0.51, 0.20      # nm
hist = np.zeros(len(edges) - 1)
shell_counts, core_counts, structure = [], [], []
for _ in range(snapshots // batch):
    pos = rng.random((batch, N, 3)) * L
    d = pos[:, first] - pos[:, second]
    d -= L * np.round(d / L)
    r = np.sqrt(np.einsum("abc,abc->ab", d, d))
    hist += np.histogram(r, bins=edges)[0]
    shell_counts.extend(((r >= shell_in) & (r < shell_out)).sum(axis=1))
    core_counts.extend((r < core).sum(axis=1))
    amplitude = np.exp(2j * np.pi * pos[:, :, 0] / L).sum(axis=1)
    structure.extend(np.abs(amplitude) ** 2 / N)

shell_volumes = 4 * np.pi / 3 * np.diff(edges**3)
g_sampled = 2 * hist / snapshots * V / (N**2 * shell_volumes)
prob = shell_volumes[:10] / V
g_error = baseline * np.sqrt((1 - prob) / (prob * n_pairs * snapshots))
assert np.max(np.abs(g_sampled[:10] - baseline) / g_error) < 4.5
print(f"Snapshots sampled: {snapshots}, distinct pairs in each: {n_pairs}")
for b in range(10):
    print(f"r = {edges[b]:.3f}-{edges[b+1]:.3f} nm: g = {g_sampled[b]:.4f}"
          f" +/- {g_error[b]:.4f}")

ball = np.pi / 6                 # share of the cube inside the sphere r < L/2
g_ball = 2 * hist[:10].sum() / snapshots / (N**2 * ball)
ball_error = baseline * np.sqrt((1 - ball) / (ball * n_pairs * snapshots))
assert abs(g_ball - baseline) < 4.5 * ball_error
assert 1 - g_ball > 20 * ball_error
print(f"Mean g for r < L/2: {g_ball:.5f} +/- {ball_error:.5f}"
      f" (formula {baseline:.5f})")

truncated = 1 + N * ball * (g_ball - 1)
assert abs(truncated - (1 - np.pi / 6)) < 4.5 * N * ball * ball_error
print(f"1 + rho*integral(g-1) to L/2: sampled {truncated:.3f},"
      f" formula {1 - np.pi/6:.3f}")
s_k, s_k_error = np.mean(structure), np.std(structure) / np.sqrt(snapshots)
assert abs(s_k - 1) < 4.5 * s_k_error
print(f"S(k) at k = 2 pi/L: {s_k:.3f} +/- {s_k_error:.3f}")

# Corner region: integrate r^2 times the available fraction 3L/(2r) - 2.
fine = np.linspace(L / 2, 0.7 * L, 20001)
integrand = 4 * np.pi * fine**2 * (1.5 * L / fine - 2)
cut_volume = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(fine))
g_corner = baseline * cut_volume / shell_volumes[10]
p_corner = cut_volume / V
corner_error = g_corner * np.sqrt((1 - p_corner) / (p_corner * n_pairs * snapshots))
assert abs(g_sampled[10] - g_corner) < 4.5 * corner_error
print(f"Uncorrected g for r = {L/2:.3f}-{0.7*L:.3f} nm:"
      f" sampled {g_sampled[10]:.4f}, formula {g_corner:.4f}")

# ---------- noise in one thin shell
p_shell = 4 * np.pi / 3 * (shell_out**3 - shell_in**3) / V
mean_count = n_pairs * p_shell
variance = mean_count * (1 - p_shell)
assert abs(np.mean(shell_counts) - mean_count) < 4.5 * np.sqrt(variance / snapshots)
assert abs(np.var(shell_counts) / variance - 1) < 4.5 * np.sqrt(2 / snapshots)
needed = (N - 1) ** 2 * (1 - p_shell) / (p_shell * n_pairs)
print(f"Shell {shell_in}-{shell_out} nm: mean pairs per snapshot = {mean_count:.2f}")
print(f"Shell count variance: sampled {np.var(shell_counts):.1f},"
      f" binomial {variance:.1f}")
print(f"Independent snapshots for standard error 1/N: {needed:.1f}")

# ---------- fixed against fluctuating atom number, mean of four atoms
def open_cell_g(numbers, mean_number):
    pos = rng.random((len(numbers), max(numbers), 3))
    count = np.zeros(len(numbers))
    for j in range(1, max(numbers)):
        for i in range(j):
            d = pos[:, i] - pos[:, j]
            d -= np.round(d)
            count += (np.sum(d * d, axis=1) < 0.25) & (numbers > j)
    values = 2 * count / (mean_number**2 * np.pi / 6)
    return values.mean(), values.std() / np.sqrt(len(numbers))

trials = 40000
cases = (("fixed", np.full(trials, 4), 0.0),
         ("Poisson", rng.poisson(4, trials), 4.0),
         ("uniform 0-8", rng.integers(0, 9, trials), np.var(np.arange(9))))
for name, numbers, number_variance in cases:
    value, error = open_cell_g(numbers, 4)
    expected = 1 + (number_variance - 4) / 4**2
    assert abs(value - expected) < 4.5 * error
    print(f"Mean N = 4, {name}: g = {value:.4f} +/- {error:.4f},"
          f" formula {expected:.4f}")

# ---------- interacting check: hard rods on a ring, lengths in units of a
def rod_g(r, n, length):
    free = length - n
    total = np.zeros_like(r)
    for neighbour in range(1, n):
        x = r - neighbour
        y = free - x
        ok = (x > 0) & (y > 0)
        log_p = (gammaln(n) - gammaln(neighbour) - gammaln(n - neighbour)
                 + (neighbour - 1) * np.log(x[ok])
                 + (n - neighbour - 1) * np.log(y[ok]) - (n - 1) * np.log(free))
        total[ok] += np.exp(log_p)
    return length / n * total

packing, n_rods = 0.5, 16
ring = n_rods / packing
step = 0.0005
r_grid = (np.arange(round(ring / step)) + 0.5) * step
g_rods = rod_g(r_grid, n_rods, ring)
sum_rule = packing * np.sum(g_rods - 1) * step
assert abs(sum_rule + 1) < 1e-5
near_formula = packing * np.sum(g_rods[r_grid < 2]) * step
gaps = np.sort(rng.random((60000, n_rods - 1)) * (ring - n_rods), axis=1)
near = ((gaps + np.arange(1, n_rods)) < 2).sum(axis=1)
assert abs(near.mean() - near_formula) < 4.5 * near.std() / np.sqrt(len(near))
print(f"Hard rods, packing {packing}, N = {n_rods}:"
      f" rho*integral(g-1) = {sum_rule:.6f}")
print(f"Rods within 2a on one side: sampled {near.mean():.4f},"
      f" formula {near_formula:.4f}")

# S0 from a numerical derivative of the rod pressure P/(kB T) = rho/(1 - rho a).
pressure = lambda density: density / (1 - density)
delta = 1e-5
S0_rods = 2 * delta / (pressure(packing + delta) - pressure(packing - delta))
assert abs(S0_rods - (1 - packing) ** 2) < 1e-7
print(f"Rod S0 from the pressure: {S0_rods:.5f}")
tail_errors = []
for n in (16, 64, 256):
    half = np.array([n / packing / 2])
    scaled = n * (1 - rod_g(half, n, n / packing)[0])
    tail_errors.append(abs(scaled - S0_rods))
    print(f"Rods N = {n}: N*(1 - g(half ring)) = {scaled:.5f}")
assert tail_errors[0] > tail_errors[1] > tail_errors[2]
assert tail_errors[2] < 0.002

# ---------- effects absent from the random germanium cell
core_expected = n_pairs * 4 * np.pi / 3 * core**3 / V
core_error = np.std(core_counts) / np.sqrt(snapshots)
assert abs(np.mean(core_counts) - core_expected) < 4.5 * core_error
print(f"Random cell, pairs closer than {core:.2f} nm: {core_expected:.1f}"
      f" (sampled {np.mean(core_counts):.1f})")
temperature, bulk_modulus = 1250.0, 40e9          # K and Pa, both rough
S0_melt = rho * 1e27 * k_B * temperature / bulk_modulus
print(f"Rough melt inputs: T = {temperature:.0f} K,"
      f" bulk modulus = {bulk_modulus/1e9:.0f} GPa")
print(f"Melt S0 = {S0_melt:.4f}, formal offset S0/N = {S0_melt/N:.2e}")
print(f"Melt level if correlations died out within the cell = {1 - S0_melt/N:.5f}, ideal offset 1/N = {1/N:.6f}")
mass = 72.63 * atomic_mass
wavelength = planck / np.sqrt(2 * np.pi * mass * k_B * temperature) * 1e9
print(f"Ge thermal wavelength = {wavelength:.5f} nm,"
      f" rho*lambda^3 = {rho*wavelength**3:.1e}")
assert rho * wavelength**3 < 1e-3
print("PASS")
```

Output:

```
Ring, 5 sites, 4 atoms, g at each shift: 3/4 3/4 3/4 3/4 3/4
Same ring, 2 A + 2 B: g_AA = 1/2  g_AB = 1
Ge cell: N = 64, density = 45.0 nm^-3
Cell volume = 1.4222 nm^3, edge L = 1.1246 nm, L/2 = 0.5623 nm
Ideal-gas baseline for N = 64: 0.984375
Ideal-gas baseline for N = 216: 0.995370
Ideal-gas baseline for N = 512: 0.998047
Snapshots sampled: 8000, distinct pairs in each: 2016
r = 0.000-0.056 nm: g = 0.9879 +/- 0.0107
r = 0.056-0.112 nm: g = 0.9832 +/- 0.0040
r = 0.112-0.169 nm: g = 0.9826 +/- 0.0024
r = 0.169-0.225 nm: g = 0.9844 +/- 0.0017
r = 0.225-0.281 nm: g = 0.9852 +/- 0.0013
r = 0.281-0.337 nm: g = 0.9854 +/- 0.0011
r = 0.337-0.394 nm: g = 0.9844 +/- 0.0009
r = 0.394-0.450 nm: g = 0.9842 +/- 0.0008
r = 0.450-0.506 nm: g = 0.9832 +/- 0.0007
r = 0.506-0.562 nm: g = 0.9842 +/- 0.0006
Mean g for r < L/2: 0.98415 +/- 0.00023 (formula 0.98438)
1 + rho*integral(g-1) to L/2: sampled 0.469, formula 0.476
S(k) at k = 2 pi/L: 0.985 +/- 0.011
Uncorrected g for r = 0.562-0.787 nm: sampled 0.4697, formula 0.4696
Shell 0.49-0.51 nm: mean pairs per snapshot = 89.08
Shell count variance: sampled 83.9, binomial 85.1
Independent snapshots for standard error 1/N: 42.6
Mean N = 4, fixed: g = 0.7507 +/- 0.0015, formula 0.7500
Mean N = 4, Poisson: g = 1.0038 +/- 0.0056, formula 1.0000
Mean N = 4, uniform 0-8: g = 1.1676 +/- 0.0062, formula 1.1667
Hard rods, packing 0.5, N = 16: rho*integral(g-1) = -1.000000
Rods within 2a on one side: sampled 0.6216, formula 0.6202
Rod S0 from the pressure: 0.25000
Rods N = 16: N*(1 - g(half ring)) = 0.25383
Rods N = 64: N*(1 - g(half ring)) = 0.25097
Rods N = 256: N*(1 - g(half ring)) = 0.25024
Random cell, pairs closer than 0.20 nm: 47.5 (sampled 47.5)
Rough melt inputs: T = 1250 K, bulk modulus = 40 GPa
Melt S0 = 0.0194, formal offset S0/N = 3.03e-04
Melt level if correlations died out within the cell = 0.99970, ideal offset 1/N = 0.015625
Ge thermal wavelength = 0.00579 nm, rho*lambda^3 = 8.8e-06
PASS
```
